# Hot-carrier threshold condition for trap-limited conduction

**Statement.** Let trapped carriers of density $n_T$ hop with current density $J$ in a field $F$, and let their mean excess energy $E$ relax with time constant $\tau_{rel}$. In the saturated region far from the injecting contact

$$E=\frac{JF\tau_{rel}}{n_T},$$

and the field passes through its maximum, $dF/dJ=0$, at

$$E=kT,\qquad JF=\frac{n_T kT}{\tau_{rel}} .$$

A layer of higher field at the injecting contact adds an offset to the threshold voltage. The energy that carriers entering with $E=0$ must gain puts a floor under the holding voltage.

**Conventions and premises.** The carriers have charge $q>0$ and drift along $+z$, parallel to $F$. The injecting contact is at $z=0$, where $E=0$. Traps are a distance $s$ apart, with barrier $E_a$ and attempt time $\tau_0$. The lattice temperature $T$, $n_T$, $\tau_0$ and $\tau_{rel}$ are uniform and independent of $J$ and $F$. The state is steady, so $J$ does not depend on $z$. The hopping barrier stays positive. Scaled quantities are

$$\varepsilon=\frac{E}{kT},\quad u=\frac{qFs}{2kT},\quad A=\frac{E_a}{kT},\quad K=\frac{\tau_0}{4\tau_{rel}}e^{A}.$$

## Problem 1: the hopping current

Show that
$$J=J_0\,e^{E/kT}\sinh\frac{qFs}{2kT},\qquad J_0=\frac{2qn_Ts}{\tau_0}e^{-E_a/kT}.$$

**Solution.** The excess energy lowers the barrier by $E$. The barrier top lies midway between two traps, so the field lowers it by $qFs/2$ for a forward hop and raises it by the same amount for a backward hop. The two rates are
$$r_\pm=\frac{1}{\tau_0}\exp\left(-\frac{E_a-E\mp qFs/2}{kT}\right).$$
Each hop moves a charge $q$ by $s$, so $J=qn_Ts(r_+-r_-)$. The difference of the exponentials is twice the hyperbolic sine, which gives the result.

## Problem 2: the energy balance

Show that
$$\frac{dE}{dz}=qF-\frac{qn_TE}{J\tau_{rel}},$$
and that the saturated region has $E=JF\tau_{rel}/n_T$.

**Solution.** The mean drift velocity is $v=J/(qn_T)$. A carrier gains energy at the rate $qFv$ and loses it at the rate $E/\tau_{rel}$. In the steady state its energy changes at the rate $v\,dE/dz$, so
$$v\frac{dE}{dz}=qFv-\frac{E}{\tau_{rel}}.$$
Division by $v$ gives the balance. Setting $dE/dz=0$ gives the saturated energy.

## Problem 3: the threshold condition

Show that in the saturated region
$$u\sinh u=K\varepsilon e^{-\varepsilon},$$
and that the largest field occurs at $E=kT$.

**Solution.** Put $j=J/J_0$. Problem 1 reads $j=e^{\varepsilon}\sinh u$. Inserting $J_0$ and $F=2kTu/(qs)$ into the saturated energy gives $\varepsilon=ju/K$. Eliminating $j$ gives the stated relation.

The left side increases with $u>0$. The right side has its maximum at $\varepsilon=1$. The largest field $F_c$ therefore belongs to $E=kT$ and obeys
$$u_c\sinh u_c=\frac{K}{e}.$$
No saturated steady state exists above $F_c$.

The slope confirms this. Differentiating $\ln j=ju/K+\ln\sinh u$ gives
$$\frac{du}{d\ln j}=\frac{1-\varepsilon}{\varepsilon/u+\coth u}.$$
It is positive for $E<kT$, zero at $E=kT$ and negative for $E>kT$. With $E=kT$ the saturated energy gives $JF=n_TkT/\tau_{rel}$.

## Problem 4: the threshold field at low temperature

For $e^{-2u_c}\ll1$ show that
$$\frac{qF_cs}{2}=E_a-kT\left[1+\ln\frac{2\tau_{rel}u_c}{\tau_0}\right],$$
and that $F_c\to2E_a/(qs)$ as $T\to0$.

**Solution.** Replace $\sinh u_c$ by $e^{u_c}/2$ in the threshold relation:
$$u_ce^{u_c}=\frac{\tau_0}{2\tau_{rel}}e^{A-1}.$$
The logarithm, multiplied by $kT$, is the stated formula. As $T\to0$, $A$ grows without bound and $u_c<A$ for large $A$, because $A\sinh A$ then exceeds $K/e$. Hence $kT\ln u_c$ is at most of order $kT\ln(E_a/kT)$, and the whole correction vanishes.

## Problem 5: the dead layer

Let a subscript $s$ on $E$, $F$, $u$ and $\varepsilon$ mark saturated values at the given $J$. Show that a film much thicker than the length $\ell$ below has the voltage $V=F_sL+V_d$, where
$$V_d=\frac1q\int_0^{E_s}\frac{F(E)-F_s}{F(E)-F_sE/E_s}\,dE<\frac{E_s}{q},\qquad \ell=\frac{s/2}{\tanh u_s+u_s/\varepsilon_s}.$$
For $e^{-2u_s}\ll1$ show also that
$$V_d=\frac{kT}{q}\,\frac{\varepsilon_s^2}{\varepsilon_s+u_s}.$$

**Solution.** At fixed $J$, $\sinh u=je^{-\varepsilon}$, so the field is highest at the contact, where $E=0$, and falls as the carriers heat up. Since $n_T/(J\tau_{rel})=F_s/E_s$, the balance becomes
$$\frac{dE}{dz}=q\left(F-\frac{F_sE}{E_s}\right).$$
Integrating the excess field $F-F_s$ over $z$ and changing the variable to $E$ gives $V_d$. For $E<E_s$ the numerator is positive and smaller than the denominator, so $V_d<E_s/q$.

Near saturation $du/d\varepsilon=-\tanh u_s$. The linearised balance then makes $E_s-E$ decay as $e^{-z/\ell}$; terms of order $e^{-L/\ell}$ are dropped in $V$.

For $e^{-2u_s}\ll1$, $u=u_s+\varepsilon_s-\varepsilon$. The integrand is then the constant $\varepsilon_s/(\varepsilon_s+u_s)$, which gives the last formula.

## Problem 6: threshold offset and holding floor

Let $V_{th}$ be the maximum of $V(J)$ next to the current density of Problem 3. Let an on state be a steady state with $E(L)\ge E_{on}$, and let $V_h$ be the lowest voltage of such a state. Show that, for thick films with $e^{-2u_c}\ll1$,
$$V_{th}=F_cL+\frac{kT}{q(1+u_c)}+O(1/L),$$
and that $V_h\ge E_{on}/q$ for every $L$.

**Solution.** In $V=F_sL+V_d$ the first term has a quadratic maximum at $\varepsilon_s=1$. The slope of $V_d$ shifts the maximum of the sum by an amount of order $1/L$, which changes $V$ by order $1/L$. The intercept is thus $V_d$ at $\varepsilon_s=1$, $u_s=u_c$.

For the floor, integrate the energy balance from $0$ to $L$:
$$V=\frac{E(L)}{q}+\frac{n_T}{J\tau_{rel}}\int_0^LE\,dz .$$
The last term is positive, so $V>E(L)/q\ge E_{on}/q$.

## Problem 7: an amorphous AgInSbTe line cell at low temperature

A model line cell has length $L=$ 50 nm and is held at 80 K. All its material parameters are assumed: $E_a=$ 0.25 eV, $s=$ 5 nm, $n_T=$ 8 × 10¹⁸ cm⁻³, $\tau_0=$ 10⁻¹⁴ s and $\tau_{rel}=$ 10⁻¹⁰ s. The on state is defined by an assumed $E_{on}=$ 0.2 eV. Find the threshold point, the offset and bounds on the holding voltage. Compare the threshold with that at 160 K for the same parameters.

**Solution.** The threshold relation gives $u_c=$ 22.3 at 80 K. The field follows from $F_c=2kTu_c/(qs)$, and the current density from $J_c=n_TkT/(\tau_{rel}F_c)$.

| $T$ (K) | $JF$ at threshold (W/cm³) | $F_c$ (V/m) | $J_c$ (A/cm²) |
|---|---|---|---|
| 80 | 8.84 × 10⁷ | 6.14 × 10⁷ | 144 |
| 160 | 1.77 × 10⁸ | 3.04 × 10⁷ | 580 |

Cooling lowers the critical power density in proportion to $T$, but raises the threshold field of this model. The low-temperature limit of the field is 1.00 × 10⁸ V/m.

At 80 K the dead layer contributes an offset of 0.296 mV, and the threshold voltage is 3.07 V.

For the on state, set $E_s=E_{on}$. The relation of Problem 3 gives $u_s=$ 0.942, hence $F_s=$ 2.60 × 10⁶ V/m. The integral of Problem 5 gives $V_d=$ 0.194 V, more than nine tenths of $E_{on}/q$. The total is $F_sL+V_d=$ 0.323 V. Up to terms of order $e^{-L/\ell}$, which are dropped as in Problem 5, this state has $E(L)=E_{on}$ and is an on state. To that accuracy its voltage is an upper bound:
$$\frac{E_{on}}{q}\le V_h\le F_sL+V_d .$$
The holding voltage of the model cell lies between 0.200 V and 0.323 V, below its threshold voltage.

The decay length $\ell$ is 0.107 nm at threshold and 3.25 nm in this on state. Both are shorter than one hop, so the dead-layer profile and $V_d$ are results of the averaged continuum balance, not of a resolved sequence of hops. The threshold condition $JF=n_TkT/\tau_{rel}$ uses the saturated region alone and does not depend on that profile.